# Fourfold Second-Harmonic Anisotropy of Silicon (100): Surface Dipole and Bulk Quadrupole: a numerical check

```python
# Second-harmonic (SH) light from Si(100): result under test.
# A surface dipole tensor chi_ijk with C4v symmetry gives SH amplitudes that do
# not depend on the azimuth phi; the cubic bulk term zeta*E_i*d_i*E_i gives
#   s-in/s-out: A*sin(4 phi),   p-in/p-out: a0 + a4*cos(4 phi).
# z points into silicon, phi is the angle from [100] to the plane of incidence.
# chi, zeta, gamma in nm^2/V with P = eps0*chi*E*E; SH amplitude / E^2 in nm/V.
# Direct side: Maxwell's equations with a driven wave and boundary matching.
# Formula side: closed expressions from the depth integral and Fresnel factors.
import itertools
from functools import reduce
import numpy as np
from scipy import constants as sc

rng = np.random.default_rng(7)
LAM = 800.0                      # pump wavelength, nm
N1, N2 = 3.7 + 0.006j, 5.6 + 0.4j  # rough indices of Si at 800 and 400 nm
EPS1, EPS2 = N1**2, N2**2
K1 = 2 * np.pi / LAM
K2 = 2 * K1
THETA = np.radians(45.0)
ZZZ, XXZ, ZXX, ZETA, GAMMA = 0.2, 0.02, 0.005, 0.02, 0.005
NPHI = 32
PHIS = 2 * np.pi * np.arange(NPHI) / NPHI


# ---------- tensors and groups ----------
def azimuth(phi):
    """Rows are the beam axes x, y, z in crystal coordinates."""
    c, s = np.cos(phi), np.sin(phi)
    return np.array([[c, s, 0], [-s, c, 0], [0, 0, 1.0]])


def rotate(tensor, rot):
    for axis in range(tensor.ndim):
        tensor = np.moveaxis(np.tensordot(rot, tensor, axes=(1, axis)), 0, axis)
    return tensor


def cnv(n):
    mirror = np.diag([-1.0, 1.0, 1.0])
    turns = [azimuth(2 * np.pi * k / n) for k in range(n)]
    return turns + [t @ mirror for t in turns]


def cubic_group():
    ops = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product([1.0, -1.0], repeat=3):
            ops.append(np.diag(signs)[:, list(perm)])
    return ops


def projector(group, rank):
    return sum(reduce(np.kron, [g] * rank) for g in group) / len(group)


def random_invariant(group, rank):
    v = rng.normal(size=3**rank) + 1j * rng.normal(size=3**rank)
    return (projector(group, rank) @ v).reshape((3,) * rank)


C4V, OH = cnv(4), cubic_group()
p3_c4v, p3_full = projector(C4V, 3), projector(cnv(64), 3)
assert np.allclose(p3_c4v, p3_full, atol=1e-12)
assert not np.allclose(projector(cnv(3), 3), p3_full, atol=1e-3)
assert not np.allclose(projector(cnv(2), 3), p3_full, atol=1e-3)
assert not np.allclose(projector(C4V, 4), projector(cnv(64), 4), atol=1e-3)
ident = np.eye(27).reshape(3, 3, 3, 27)
sym = (0.5 * (ident + ident.transpose(0, 2, 1, 3))).reshape(27, 27)
count_surface = np.trace(p3_c4v @ sym)
count_bulk_dipole = np.trace(projector(OH, 3))
count_bulk_gradient = np.trace(projector(OH, 4))
assert abs(count_surface - 3) < 1e-9
assert abs(count_bulk_dipole) < 1e-9
assert abs(count_bulk_gradient - 4) < 1e-9

# one index fixed to the normal: isotropic; fixed in the plane: not isotropic
rank4 = random_invariant(C4V, 4)
for slot in range(4):
    normal = np.take(rank4, 2, axis=slot)
    inplane = np.take(rank4, 0, axis=slot)
    assert np.allclose(rotate(normal, azimuth(0.3)), normal, atol=1e-12)
    assert not np.allclose(rotate(inplane, azimuth(0.3)), inplane, atol=1e-3)


# ---------- direct solution of Maxwell's equations ----------
def match(field, wavevec, k0, eps, s, side):
    """Reflected (s,p) and transmitted (s,p) amplitudes from continuity of
    tangential E and H. side=+1: driven wave in Si; -1: incident in vacuum."""
    c, w = np.sqrt(1 - s * s), np.sqrt(eps - s * s + 0j)

    def tangential(e, k):
        h = np.cross(k, e) / k0
        return np.array([e[0], e[1], h[0], h[1]], dtype=complex)

    up, down = k0 * np.array([s, 0, -c]), k0 * np.array([s, 0, w])
    y = np.array([0, 1.0, 0])
    cols = [tangential(y, up), tangential(np.array([c, 0, s]), up),
            -tangential(y, down),
            -tangential(np.array([w, 0, -s]) / np.sqrt(eps), down)]
    return np.linalg.solve(np.array(cols).T, side * tangential(field, wavevec))


def driven(pol, wavevec, s):
    """SH (s,p) amplitudes in vacuum from P/eps0 = pol*exp(i K.r) in Si."""
    m = (wavevec @ wavevec - K2**2 * EPS2) * np.eye(3)
    m = m - np.outer(wavevec, wavevec)
    return match(np.linalg.solve(m, K2**2 * pol), wavevec, K2, EPS2, s, 1)[:2]


def pump(theta, a_s, a_p):
    """Pump field and wavevector inside Si, and reflected amplitudes."""
    s, c = np.sin(theta), np.cos(theta)
    w = np.sqrt(EPS1 - s * s)
    e_in = a_s * np.array([0, 1.0, 0]) + a_p * np.array([c, 0, -s])
    r_s, r_p, t_s, t_p = match(e_in, K1 * np.array([s, 0, c]), K1, EPS1, s, -1)
    e = t_s * np.array([0, 1.0, 0]) + t_p * np.array([w, 0, -s]) / N1
    return e, K1 * np.array([s, 0, w]), (r_s, r_p)


def scan(chi, gam, a_s, a_p, theta=THETA):
    """SH amplitudes for all azimuths; columns are s-out and p-out.
    The surface sheet is a thin layer with decay constant 1e4*K2."""
    s = np.sin(theta)
    e, q, _ = pump(theta, a_s, a_p)
    kappa = 1e4 * K2
    out = np.zeros((NPHI, 2), dtype=complex)
    for n, phi in enumerate(PHIS):
        rot = azimuth(phi)
        if chi is not None:
            sheet = np.einsum('ijk,j,k->i', rotate(chi, rot), e, e)
            out[n] += driven(kappa * sheet, np.array([K2 * s, 0, 1j * kappa]), s)
        if gam is not None:
            pol = np.einsum('ijkl,j,k,l->i', rotate(gam, rot), e, 1j * q, e)
            out[n] += driven(pol, 2 * q, s)
    return out


def harmonics(signal):
    return np.fft.fft(signal) / len(signal)


# ---------- closed formulas ----------
def closed(theta, zzz, xxz, zxx, zeta, gamma):
    s, c = np.sin(theta), np.cos(theta)
    w, W = np.sqrt(EPS1 - s * s), np.sqrt(EPS2 - s * s)
    ts, tp = 2 * c / (c + w), 2 * N1 * c / (EPS1 * c + w)
    ex, ez = w / N1, -s / N1
    out_s, out_p = 1j * K2 / (W + c), 1j * K2 / (W + EPS2 * c)
    b = zeta * s / (8 * (w + W))
    pp0 = W * (2 * xxz * ex * ez - 3 * b * ex**2)
    pp0 += s * ((zzz - gamma) * ez**2 + (zxx - gamma) * ex**2)
    pp0 -= s * zeta * w * ez**2 / (2 * (w + W))
    return {'ss': -out_s * ts**2 * b, 'ps': out_s * tp**2 * ex**2 * b,
            'pp0': out_p * tp**2 * pp0, 'pp4': -out_p * W * tp**2 * ex**2 * b,
            'sp0': out_p * ts**2 * (s * (zxx - gamma) - W * b),
            'sp4': out_p * W * ts**2 * b}


chi = np.zeros((3, 3, 3))
chi[2, 2, 2] = ZZZ
for i in (0, 1):
    chi[2, i, i] = ZXX
    chi[i, i, 2] = chi[i, 2, i] = XXZ
d = np.eye(3)
gam = 2 * GAMMA * np.einsum('ik,jl->ijkl', d, d)
for i in range(3):
    gam[i, i, i, i] += ZETA


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


for deg in (20.0, 45.0, 70.0):
    th = np.radians(deg)
    bulk = closed(th, 0, 0, 0, ZETA, GAMMA)
    surf = closed(th, ZZZ, XXZ, ZXX, 0, 0)
    s_in, p_in = scan(None, gam, 1, 0, th), scan(None, gam, 0, 1, th)
    fss, fsp = harmonics(s_in[:, 0]), harmonics(s_in[:, 1])
    fps, fpp = harmonics(p_in[:, 0]), harmonics(p_in[:, 1])
    assert close(2j * fss[4], bulk['ss'], 1e-8)
    assert close(2j * fps[4], bulk['ps'], 1e-8)
    assert close(2 * fpp[4], bulk['pp4'], 1e-8)
    assert close(2 * fsp[4], bulk['sp4'], 1e-8)
    assert close(fpp[0], bulk['pp0'], 1e-8)
    assert close(fsp[0], bulk['sp0'], 1e-8)
    # finite layer thickness leaves a relative error of order 1e-3
    assert close(harmonics(scan(chi, None, 0, 1, th)[:, 1])[0], surf['pp0'], 3e-3)
    assert close(harmonics(scan(chi, None, 1, 0, th)[:, 1])[0], surf['sp0'], 3e-3)

res = closed(THETA, ZZZ, XXZ, ZXX, ZETA, GAMMA)
scale_bulk = abs(res['pp4'])
# no bulk signal at normal incidence; two cubic invariants are silent
assert np.abs(scan(None, gam, 0.6, 0.8, 0.0)).max() < 1e-9 * scale_bulk
for silent in ('ij,kl->ijkl', 'il,jk->ijkl'):
    g = ZETA * np.einsum(silent, d, d)
    assert np.abs(scan(None, g, 0.6, 0.8j)).max() < 1e-9 * scale_bulk

# general complex C4v surface, elliptical pump: isotropic; C3v control: not
iso = scan(random_invariant(C4V, 3), None, 0.6, 0.8j)
spread_c4v = np.abs(iso - iso.mean(axis=0)).max() / np.abs(iso).max()
tri = scan(random_invariant(cnv(3), 3), None, 0.6, 0.8j)
spread_c3v = np.abs(tri - tri.mean(axis=0)).max() / np.abs(tri).max()
assert spread_c4v < 1e-5 and spread_c3v > 1e-2

# surface dipole without any symmetry: intensity harmonics stop at the sixth
free = rng.normal(size=(3, 3, 3)) + 1j * rng.normal(size=(3, 3, 3))
h_free = np.abs(harmonics(np.abs(scan(free, None, 1, 0)[:, 0])**2))
assert h_free[7:17].max() < 1e-5 * h_free[0] and h_free[6] > 1e-4 * h_free[0]
ss_scan = scan(chi, gam, 1, 0)[:, 0]
h_ss = harmonics(np.abs(ss_scan)**2)
assert close(2 * h_ss[8].real, -abs(res['ss'])**2 / 2, 1e-6)

# ideal terraces: back bonds of the top atom, and the same turned by 90 degrees
bonds = np.array([[1, 1, 1], [-1, -1, 1]]) / np.sqrt(3)
terrace_a = np.einsum('ni,nj,nk->ijk', bonds, bonds, bonds)
terrace_b = rotate(terrace_a, azimuth(np.pi / 2))
assert not np.allclose(terrace_a, terrace_b, atol=1e-3)
pa = scan(terrace_a, None, 0, 1)[:, 1]
pb = scan(terrace_b, None, 0, 1)[:, 1]
coherent = (pa + pb) / 2
assert np.abs(coherent - coherent.mean()).max() < 1e-5 * np.abs(pa).max()
twofold = 2j * harmonics(pa)[2]
h_mix = harmonics((np.abs(pa)**2 + np.abs(pb)**2) / 2)
assert abs(twofold) > 1e-3 * np.abs(pa).max()
assert close(2 * h_mix[4].real, -abs(twofold)**2 / 2, 1e-4)
leak = np.abs(scan(terrace_a, None, 1, 0)[:, 0]).max()
assert leak < 1e-6 * np.abs(pa).max()

# ---------- worked example ----------
a0, a4 = res['pp0'], res['pp4']
c0 = abs(a0)**2 + abs(a4)**2 / 2
m4 = 2 * (np.conj(a0) * a4).real / c0
m8 = abs(a4)**2 / 2 / c0
h_pp = harmonics(np.abs(scan(chi, gam, 0, 1)[:, 1])**2)
assert close(2 * h_pp[4].real / h_pp[0].real, m4, 1e-2)  # thin-layer error
assert close(2 * h_pp[8].real / h_pp[0].real, m8, 1e-2)
mimic = np.sqrt(2 * abs(m4) / (1 - abs(m4)))

s45 = np.sin(THETA)
w45, W45 = np.sqrt(EPS1 - s45**2), np.sqrt(EPS2 - s45**2)
depth = 1 / (K2 * abs(w45 + W45))
_, _, refl = pump(THETA, 0, 1)
absorbed = 1 - abs(refl[1])**2

# atomic-unit form of the s-in/s-out amplitude against the SI one
e_at = sc.physical_constants['atomic unit of electric field'][0]
bohr = sc.physical_constants['Bohr radius'][0]
zeta_au = sc.epsilon_0 * ZETA * 1e-18 * e_at**2 * bohr / sc.e
ts = 2 * np.cos(THETA) / (np.cos(THETA) + w45)
ss_au = -4j * np.pi * K2 * 1e9 * bohr * zeta_au * s45 * ts**2
ss_au /= 8 * (w45 + W45) * (W45 + np.cos(THETA))
assert close(ss_au, res['ss'] * 1e-9 * e_at, 1e-6)

# laser: flat-top pulses
power, rate, tau, radius = 0.1, 80e6, 100e-15, 15e-6
area = np.pi * radius**2
fluence = power / rate / area
intensity = fluence / tau
photon = sc.h * sc.c / (LAM * 1e-9)


def photons(mean_square):
    i2 = mean_square * 1e-18 * intensity**2 / (2 * sc.epsilon_0 * sc.c)
    return i2 * area * tau * rate / (2 * photon)


# neglected effects
layer = 0.5
chi3, dc_field = 0.1, 0.01       # nm^2/V^2 (rough) and V/nm
efish = 3 * chi3 * dc_field * depth
tilt = np.radians(0.5)
ct, st = np.cos(tilt), np.sin(tilt)
tilt_rot = np.array([[ct, 0, st], [0, 1, 0], [-st, 0, ct]])
ss_tilt = scan(rotate(chi, tilt_rot), rotate(gam, tilt_rot), 1, 0)[:, 0]
h_t = np.abs(harmonics(ss_tilt))
h_ti = harmonics(np.abs(ss_tilt)**2)
change8 = abs(h_ti[8] / h_ss[8] - 1)
assert change8 < 5e-3
step = 0.543 / 4
terrace = step / np.tan(tilt)
tilt_limit = np.degrees(np.arctan(step / (LAM / 2)))
conductivity = 150.0             # W/(m K), rough
heating = power * absorbed / (np.pi * conductivity * radius)
alpha = 2 * K1 * 1e9 * N1.imag
carriers = fluence * absorbed * alpha / photon
omega = 2 * np.pi * sc.c / (LAM * 1e-9)
drude = carriers * sc.e**2 / (sc.epsilon_0 * 0.15 * sc.m_e * omega**2)

print(f"C4v surface dipole, independent elements: {count_surface:.0f}")
print(f"O_h bulk dipole, independent elements: {abs(count_bulk_dipole):.0f}")
print(f"O_h bulk gradient, independent elements: {count_bulk_gradient:.0f}")
print(f"Azimuthal spread, random C4v surface (relative): {spread_c4v:.1e}")
print(f"Azimuthal spread, random C3v surface (relative): {spread_c3v:.2f}")
print(f"Pump wavelength: {LAM:.0f} nm; SH wavelength: {LAM/2:.0f} nm")
print(f"Pump photon energy: {photon/sc.e:.3f} eV")
print(f"Angle of incidence: {np.degrees(THETA):.0f} degrees")
print(f"Index at pump: {N1:.3f}; at SH: {N2:.1f}")
print(f"chi_zzz, chi_xxz, chi_zxx: {ZZZ}, {XXZ}, {ZXX} nm^2/V")
print(f"zeta, gamma: {ZETA}, {GAMMA} nm^2/V")
print(f"zeta in atomic units: {zeta_au:.2f}")
print(f"w (pump): {w45:.3f}; W (SH): {W45:.3f}")
print(f"SH collection depth 1/(k2|w+W|): {depth:.2f} nm")
print(f"pp isotropic amplitude |a0|: {abs(a0):.3e} nm/V")
print(f"pp fourfold amplitude |a4|: {abs(a4):.3e} nm/V")
print(f"Ratio a4/a0: {a4/a0:.4f}")
print(f"pp intensity, cos4phi weight over mean: {100*m4:.2f} %")
print(f"pp intensity, cos8phi weight over mean: {100*m8:.4f} %")
print(f"ss amplitude |A|: {abs(res['ss']):.3e} nm/V")
print(f"ss amplitude |A| in atomic units: {abs(ss_au):.3e}")
print(f"ps amplitude: {abs(res['ps']):.3e} nm/V")
print(f"sp amplitudes |a0|, |a4|: {abs(res['sp0']):.3e}, "
      f"{abs(res['sp4']):.3e} nm/V")
print(f"Laser: {power*1e3:.0f} mW, {rate/1e6:.0f} MHz, {tau*1e15:.0f} fs, "
      f"spot radius {radius*1e6:.0f} um")
print(f"Pulse fluence: {fluence*0.1:.3f} mJ/cm2")
print(f"SH photons, pp mean: {photons(c0):.3g} per s")
print(f"SH photons, ss mean, plane wave: {photons(abs(res['ss'])**2/2):.3g} per s")
print(f"Wide terraces: |b/a0| that gives the same |cos4phi| weight: {mimic:.3f}")
print(f"Surface gradient layer {layer} nm over collection depth: "
      f"{layer/depth:.3f}")
print(f"Uniform dc field {dc_field*10:.1f} MV/cm, chi3 {chi3} nm^2/V^2: "
      f"isotropic term {efish:.4f} nm^2/V")
print(f"Miscut 0.5 degrees, ss onefold over fourfold amplitude: "
      f"{h_t[1]/h_t[4]:.2f}")
print(f"Miscut 0.5 degrees, change of ss eighth harmonic: {100*change8:.3f} %")
print(f"Terrace width at 0.5 degrees: {terrace:.1f} nm")
print(f"Miscut where terrace equals SH wavelength: {tilt_limit:.4f} degrees")
print(f"Absorbed fraction of pump: {absorbed:.3f}")
print(f"Steady heating, well-cooled wafer, upper estimate: {heating:.1f} K")
print(f"Photocarriers per pulse, upper estimate: {carriers*1e-6:.2e} cm^-3")
print(f"Relative pump permittivity change, one pulse, upper estimate: "
      f"{drude/abs(EPS1):.1e}")
print("checks complete")
```

Output:

```
C4v surface dipole, independent elements: 3
O_h bulk dipole, independent elements: 0
O_h bulk gradient, independent elements: 4
Azimuthal spread, random C4v surface (relative): 2.7e-14
Azimuthal spread, random C3v surface (relative): 0.20
Pump wavelength: 800 nm; SH wavelength: 400 nm
Pump photon energy: 1.550 eV
Angle of incidence: 45 degrees
Index at pump: 3.700+0.006j; at SH: 5.6+0.4j
chi_zzz, chi_xxz, chi_zxx: 0.2, 0.02, 0.005 nm^2/V
zeta, gamma: 0.02, 0.005 nm^2/V
zeta in atomic units: 15.47
w (pump): 3.632+0.006j; W (SH): 5.555+0.403j
SH collection depth 1/(k2|w+W|): 6.92 nm
pp isotropic amplitude |a0|: 3.483e-06 nm/V
pp fourfold amplitude |a4|: 8.991e-08 nm/V
Ratio a4/a0: 0.0258-0.0013j
pp intensity, cos4phi weight over mean: 5.15 %
pp intensity, cos8phi weight over mean: 0.0333 %
ss amplitude |A|: 5.112e-08 nm/V
ss amplitude |A| in atomic units: 2.628e-05
ps amplitude: 7.163e-08 nm/V
sp amplitudes |a0|, |a4|: 6.416e-08, 6.416e-08 nm/V
Laser: 100 mW, 80 MHz, 100 fs, spot radius 15 um
Pulse fluence: 0.177 mJ/cm2
SH photons, pp mean: 8.14e+03 per s
SH photons, ss mean, plane wave: 0.876 per s
Wide terraces: |b/a0| that gives the same |cos4phi| weight: 0.330
Surface gradient layer 0.5 nm over collection depth: 0.072
Uniform dc field 0.1 MV/cm, chi3 0.1 nm^2/V^2: isotropic term 0.0208 nm^2/V
Miscut 0.5 degrees, ss onefold over fourfold amplitude: 2.18
Miscut 0.5 degrees, change of ss eighth harmonic: 0.015 %
Terrace width at 0.5 degrees: 15.6 nm
Miscut where terrace equals SH wavelength: 0.0194 degrees
Absorbed fraction of pump: 0.794
Steady heating, well-cooled wafer, upper estimate: 11.2 K
Photocarriers per pulse, upper estimate: 5.33e+17 cm^-3
Relative pump permittivity change, one pulse, upper estimate: 1.5e-04
checks complete
```
